# Coupled plasmon and LO-phonon modes in a model of n-type GaAs, part 1

(Sections cited here and not found follow in the second part.)

## Problem

An isotropic polar crystal has one harmonic optical mode: a relative ion displacement $u$ with reduced mass $\mu$ and Born charge $Z$ in a cell of volume $\Omega$, with frequency $\omega_{TO}$ when no macroscopic field acts. The bound electrons give the dielectric constant $\epsilon_\infty$. Doping supplies free electrons of density $n$ in a parabolic band of mass $m^*$. Phonon dispersion is neglected. The algebra uses Hartree atomic units ($\hbar=e=m_e=1$, Gaussian fields).

(a) Derive the frequencies $\omega_\pm(n)$ of the longitudinal modes for wave number $q\to0$ without collisions.

(b) Find bounds on the two branches, their limits at low and high density with the leading corrections, and their smallest separation.

(c) Find the macroscopic field per unit ion displacement in the lower mode and the phonon weight of that mode.

(d) Find the coupling of a test charge to each mode and its dependence on $n$.

(e) Examine how a collision rate $\gamma$ and a finite $q$ change the high-density limit.

(f) Evaluate the results for a model of n-type GaAs whose inputs are rough two-figure sizes of the measured values: $\epsilon_\infty\approx11$, $\omega_{TO}\approx0.033$ eV, $\omega_{LO}\approx0.036$ eV, $m^*\approx0.067$.

## Solution

### (a) Mode frequencies

Let $s$ be the displacement of the electron fluid (charge $-1$ per particle) and $E$ the macroscopic field. With $T=\omega_{TO}^2$,

$$\mu\ddot u=-\mu Tu+ZE,\qquad m^*\ddot s=-E .\tag{1}$$

Local-field effects are contained in $T$ and $Z$. The electron equation has no pressure term, which requires $qv\ll\omega$, with $v$ a typical carrier speed. For degenerate carriers $v$ is the Fermi velocity $v_F$, and part (e) derives the condition for that case at zero temperature; when the Fermi energy is below the thermal energy, the thermal speed takes its place. In a parabolic band every carrier accelerates alike, so at $q\to0$ their velocity distribution, and hence the temperature, does not enter.

The dipole density is $P=(\epsilon_\infty-1)E/4\pi+Zu/\Omega-ns$. All mobile charge is counted in $P$, so $\nabla\cdot D=0$ for $D=E+4\pi P$. In a longitudinal plane wave every vector points along $\mathbf q$, so $\mathbf q\cdot\mathbf D=0$ means $D=0$:

$$\epsilon_\infty E=-4\pi\left(\frac{Zu}{\Omega}-ns\right).\tag{2}$$

Define

$$S^2=\frac{4\pi Z^2}{\epsilon_\infty\mu\Omega},\qquad p=\omega_p^2=\frac{4\pi n}{\epsilon_\infty m^*}.$$

For $n=0$, (1) and (2) give $\ddot u=-(T+S^2)u$, so $L\equiv\omega_{LO}^2=T+S^2$: the field of the ions' own polarisation stiffens the longitudinal mode by $S^2$.

The kinetic energy density is $\tfrac12(\mu/\Omega)\dot u^2+\tfrac12nm^*\dot s^2$, which becomes $\tfrac12(\dot X_1^2+\dot X_2^2)$ for $X_1=\sqrt{\mu/\Omega}\,u$, $X_2=\sqrt{nm^*}\,s$. Then $Zu/\Omega=ZX_1/\sqrt{\mu\Omega}=\sqrt{\epsilon_\infty/4\pi}\,SX_1$ and $ns=\sqrt{n/m^*}\,X_2=\sqrt{\epsilon_\infty/4\pi}\,\omega_pX_2$, so (2) reads

$$E=-\sqrt{4\pi/\epsilon_\infty}\;\mathbf v\cdot\mathbf X,\qquad \mathbf v=(S,-\omega_p).\tag{3}$$

Multiplying the ion equation by $\sqrt{\mu/\Omega}/\mu$ gives $\ddot X_1=-TX_1+ZE/\sqrt{\mu\Omega}=-TX_1-S\,\mathbf v\cdot\mathbf X$. Multiplying the electron equation by $\sqrt{n/m^*}$ gives $\ddot X_2=-\sqrt{n/m^*}E=+\omega_p\,\mathbf v\cdot\mathbf X$. Together, $\ddot{\mathbf X}=-M\mathbf X$ with

$$M=\begin{pmatrix}T&0\\0&0\end{pmatrix}+\mathbf v\mathbf v^{\mathsf T}=\begin{pmatrix}L&-S\omega_p\\-S\omega_p&p\end{pmatrix}.$$

Its trace is $L+p$ and its determinant $Lp-S^2p=Tp$. The eigenvalues $x=\omega^2$ obey

$$f(x)=x^2-(L+p)x+pT=0 .\tag{4}$$

The discriminant is $(L+p)^2-4p(L-S^2)=(L-p)^2+4S^2p$, so

$$\omega_\pm^2=x_\pm=\tfrac12\left[L+p\pm\sqrt{(L-p)^2+4S^2p}\right].\tag{5}$$

The same condition is a zero of the dielectric function. For time dependence $e^{-i\omega t}$, (1) gives $u=ZE/[\mu(T-x)]$ and $s=E/(m^*x)$. Then $D=\epsilon E$ with

$$\epsilon(\omega)=\epsilon_\infty\left[1+\frac{S^2}{T-x}-\frac px\right]=\epsilon_\infty\frac{f(x)}{x(x-T)},\tag{6}$$

where the second form follows from the common denominator, $x(T-x)+S^2x-p(T-x)=-f(x)$. At $n=0$, $\omega=0$, (6) gives $\epsilon_0=\epsilon_\infty L/T$, the Lyddane–Sachs–Teller relation.

### (b) Bounds, limits and minimum separation

The parabola $f$ opens upward and is negative only between its roots. Substitution gives $f(0)=pT>0$, $f(T)=T(T-L)=-TS^2$, $f(L)=p(T-L)=-pS^2$ and $f(p)=-pS^2$. Hence $T$, $L$ and $p$ all lie between the roots:

$$0<\omega_-<\min(\omega_{TO},\omega_p),\qquad\omega_+>\max(\omega_{LO},\omega_p).$$

Without collisions, no longitudinal mode with $q\to0$ lies between $\omega_{TO}$ and $\omega_{LO}$. Differentiating (4) along a root gives $(2x-L-p)\,dx+(T-x)\,dp=0$, or

$$\frac{dx}{dp}=\frac{x-T}{2x-L-p}.\tag{7}$$

By (5) the denominator is $\pm(x_+-x_-)$. Numerator and denominator are both negative on the lower branch and both positive on the upper, so both frequencies rise with $n$.

Equation (4) can be rearranged exactly as

$$p\,(T-x)=x\,(L-x).\tag{8}$$

At low density the upper root tends to $L$, and (8) gives $x_+-L=p(x_+-T)/x_+\simeq pS^2/L$. The product $x_+x_-=pT$ gives $x_-\simeq pT/L=4\pi n/(\epsilon_0m^*)$. The lower mode is then a plasmon slow enough for the ions to follow, and it is screened by $\epsilon_0$.

At high density, $0<x_-<T$ implies $0<x_-(L-x_-)<TL$, so (8) gives the bound $0<T-x_-<TL/p$. Therefore $\omega_-\to\omega_{TO}$ as $n\to\infty$, monotonically and from below. For the rate, put $x_-=T-\delta$, so that $L-x_-=S^2+\delta$ and (8) becomes $p\delta=TS^2+(T-S^2)\delta-\delta^2$. The first iterate is $\delta=TS^2/p$. Inserting it on the right, where $\delta^2/p$ is of order $p^{-3}$, gives

$$T-x_-=\frac{TS^2}{p}+\frac{TS^2(T-S^2)}{p^2}+O(p^{-3}).\tag{9}$$

Since $\omega_-=\omega_{TO}\sqrt{1-\delta/T}$, the leading frequency deficit is $\omega_{TO}-\omega_-\simeq\omega_{TO}S^2/(2p)\propto1/n$. The trace gives $x_+=L+p-x_-=p+S^2+\delta$.

For the separation, $\omega_+\omega_-=\omega_p\omega_{TO}$ and $x_++x_-=T+S^2+p$, so

$$(\omega_+-\omega_-)^2=S^2+(\omega_p-\omega_{TO})^2 .$$

The smallest gap is $S=\sqrt{\omega_{LO}^2-\omega_{TO}^2}$, and it occurs at $\omega_p=\omega_{TO}$.

### (c) Screening of the field

Inserting $s=E/(m^*x)$ into (2) and moving the carrier term to the left gives

$$E=-\frac{4\pi Zu}{\epsilon_\infty\Omega}\,\frac1{\epsilon_e},\qquad\epsilon_e=1-\frac px .$$

The first factor is the field of the bare LO mode at the same $u$, so the ratio of the two fields is $R=1/\epsilon_e$. The ion equation $\mu(T-x)u=ZE$ becomes

$$x=T+\frac{S^2}{\epsilon_e},\qquad R=\frac{1}{1-p/x}=\frac{x-T}{S^2}.\tag{10}$$

The LO–TO splitting is multiplied by $R$. In the lower mode $x_-<p$, so $\epsilon_e<0$. Free carriers driven below their plasma frequency overscreen: by (2), $ns=(1-R)Zu/\Omega$ exceeds the ionic dipole, the field reverses, and it softens the ion spring. This is the reason for $\omega_-<\omega_{TO}$. From (9), $R_-\to-T/p$ at high density. The mode remains longitudinal. It acquires the TO frequency because its macroscopic field vanishes, and $\omega_{TO}$ is by definition the frequency at zero field. At low density $R_-\to-T/S^2$, so the carrier dipole is $1-R_-\to L/S^2$ times the ionic one. When $S^2\ll T$, as in GaAs where this ratio is about 6, the field is set up mainly by the carriers and $u$ merely responds to it.

Let $\mathbf e_\nu=(a_\nu,b_\nu)$, $\nu=\pm$, be the unit eigenvectors of $M$. Completeness gives $a_-^2+a_+^2=1$, and the spectral form of $M_{11}$ gives $a_-^2x_-+a_+^2x_+=L$. Solving, and using $x_+-L=p-x_-$,

$$a_-^2=\frac{p-x_-}{x_+-x_-},\qquad1-a_-^2=\frac{x_+-p}{x_+-x_-}\simeq\frac{S^2}{p}\quad(p\gg L).$$

The ions carry the fraction $a_-^2$ of the kinetic energy of the mode, and it tends to one.

### (d) Coupling of a test charge

In a volume $V$ write $\mathbf X(\mathbf r)=\sum_{\nu\mathbf q}\mathbf e_\nu Q_{\nu\mathbf q}\,\hat{\mathbf q}\,e^{i\mathbf q\cdot\mathbf r}/\sqrt V$, where $\hat{\mathbf q}$ is the spatial direction of the displacement. The energy is a sum of unit-mass oscillators, $\tfrac12\sum(|\dot Q|^2+\omega_\nu^2|Q|^2)$. A real field requires $Q_{-\mathbf q}=-Q_{\mathbf q}^\dagger$ because $\hat{\mathbf q}$ is odd, and $Q_{\nu\mathbf q}=i(b_{\nu\mathbf q}+b^\dagger_{\nu,-\mathbf q})/\sqrt{2\omega_\nu}$ satisfies this. From $\mathbf E=-\nabla\phi$, $\phi_{\mathbf q}=iE_{\mathbf q}/q$. A unit test charge therefore couples through $\sum g_\nu(q)e^{i\mathbf q\cdot\mathbf r}(b+b^\dagger)$, and (3) gives

$$|g_\nu|^2=\frac{4\pi G_\nu}{Vq^2},\qquad G_\nu=\frac{(\mathbf v\cdot\mathbf e_\nu)^2}{2\epsilon_\infty\omega_\nu}.$$

The test charge is taken to be distinguishable from the carriers, so exchange with them is absent. The first row of the eigenvalue equation, $Ta+S\,\mathbf v\cdot\mathbf e=xa$, gives $\mathbf v\cdot\mathbf e=(x-T)a/S$. Equation (4) is also $(T-x)(p-x)=S^2x$, as expanding both sides shows. Therefore $(\mathbf v\cdot\mathbf e_-)^2=(T-x_-)^2(p-x_-)/[S^2(x_+-x_-)]=x_-(T-x_-)/(x_+-x_-)$. The same steps with $a_+^2=(x_+-p)/(x_+-x_-)$ treat the upper mode:

$$G_-=\frac{\omega_-(T-x_-)}{2\epsilon_\infty(x_+-x_-)},\qquad G_+=\frac{\omega_+(x_+-T)}{2\epsilon_\infty(x_+-x_-)}.\tag{11}$$

These are the residues of $1/\epsilon$: by (6), $1/\epsilon=x(x-T)/[\epsilon_\infty(x-x_+)(x-x_-)]$, and $x-x_\nu\simeq2\omega_\nu(\omega-\omega_\nu)$ near a pole reproduces (11). Completeness, $\sum_\nu(\mathbf v\cdot\mathbf e_\nu)^2=|\mathbf v|^2$, gives the sum rule $\sum_\nu2\omega_\nu G_\nu=(S^2+p)/\epsilon_\infty$.

As $n\to0$, $x_+\to L$ and $x_-\to0$, so $G_+\to G_{LO}=S^2/(2\epsilon_\infty\omega_{LO})$. Since $1/\epsilon_\infty-1/\epsilon_0=S^2/(\epsilon_\infty L)$, this is the Fröhlich value $\tfrac12\omega_{LO}(1/\epsilon_\infty-1/\epsilon_0)$. In the same limit $G_-\simeq\omega_-T/(2\epsilon_\infty L)=\omega_-/(2\epsilon_0)\propto\sqrt n$. At high density, (9) and $x_+-x_-\simeq p$ give $G_-\simeq\omega_{TO}TS^2/(2\epsilon_\infty p^2)$, so

$$\frac{G_-}{G_{LO}}\to\frac{\omega_{LO}\,\omega_{TO}^3}{\omega_p^4}\propto n^{-2},$$

while $G_+\simeq\omega_p/(2\epsilon_\infty)$ grows. Because $G_-$ vanishes at both ends, it has a maximum in between. The long-range coupling strength passes to the plasmon, and for $q\to0$ the coupling of the phonon-like mode vanishes as $n\to\infty$.

### (e) Collisions and finite wave number

**Collisions.** Adding $-m^*\gamma\dot s$ to the electron equation gives $s=E/(m^*y)$ with $y=\omega^2+i\gamma\omega$, so (10) holds with $\epsilon_e=1-p/y$. For $p\gg|y|$, $1/\epsilon_e=-(y/p)(1+y/p+\dots)$, and at leading order $\omega=\omega_{TO}$ on the right:

$$x-T\simeq-\frac{S^2(T+i\gamma\omega_{TO})}{p}.$$

Dividing the imaginary part by $2\omega_{TO}$ gives $\operatorname{Im}\omega\simeq-\gamma S^2/(2p)$. The real part is that of (9) only if also $\gamma^2\ll p$. In the first term of $1/\epsilon_e$, $\operatorname{Re}y$ contains $-\gamma\operatorname{Im}\omega\simeq\gamma^2S^2/(2p)$; in the second, $\operatorname{Re}y^2$ contains $-\gamma^2T$. Together they add $S^2\gamma^2(T-S^2/2)/p^2$ to $\operatorname{Re}(x-T)$, which reverses its sign when $\gamma^2$ exceeds about $p$. For fixed $\gamma$ the limit is unchanged and the damping vanishes as $1/n$. At low density, where $\omega_-$ falls to the size of $\gamma$, the plasmon-like lower mode is strongly damped.

For $q\to0$ the lower mode tends to $\omega_{TO}$ from below as $n\to\infty$ and its coupling to a test charge vanishes; a fixed collision rate leaves this limit unchanged, with damping that falls as $1/n$. What remains is the effect of a finite $q$ on the high-density limit and the numerical evaluation for the GaAs model.

Numbers in the example were calculated in double precision.
